# Why an edge dipole leaves distant monolayer bands almost unshifted: a program that tests the result

```python
# RESULT UNDER TEST: a line dipole has a potential falling as 1/distance, whereas
# an infinite dipole sheet gives a constant step. For a depleted monolayer of thickness t
# that meets a tall metal face with an interface step Delta, the shift far away is
#     Delta * t_eff / (pi x),   t_eff = t * eps_par / eps_out.
# Symbols: x distance from the edge, y height from the layer's midplane, b = t/2,
# eps_par, eps_perp in-plane and out-of-plane relative permittivity of the layer,
# eps_out that of the surroundings. Lengths in nm, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import sici


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- derived formulas ----------
def line_dipole(x, y, width=np.inf):
    """Potential for unit p/eps; finite width: on the central plane."""
    r2 = x * x + y * y
    end = 1.0 if np.isinf(width) else (width / 2) / np.sqrt(r2 + width**2 / 4)
    return x / (2 * np.pi * r2) * end


def layer_shift(x, b, eps_par, eps_perp, eps_out):
    """Shift / Delta on the midplane of the layer, tall metal face at x = 0."""
    s = np.sqrt(eps_par / eps_perp)
    g = np.sqrt(eps_par * eps_perp) / eps_out

    # The part (1 - exp(-qb))/q is integrated analytically; the smooth rest numerically.
    def rest(q):
        d_minus_1 = 2 * np.sinh(s * q * b / 2)**2 + g * np.sinh(s * q * b)
        return (np.expm1(-q * b) + d_minus_1 / (1 + d_minus_1)) / q

    val = quad(rest, 1e-9, 40 / b, weight='sin', wvar=x, limit=400,
               epsabs=1e-10, epsrel=1e-9)[0]
    return 2 / np.pi * (np.arctan(b / x) + val)


def edge_field(b, eps_par, eps_perp, eps_out):
    """Field / Delta at the edge on the midplane."""
    s = np.sqrt(eps_par / eps_perp)
    g = np.sqrt(eps_par * eps_perp) / eps_out
    return 2 / np.pi * quad(lambda q: 1 / (np.cosh(s*q*b) + g*np.sinh(s*q*b)),
                            0, 40 / b, limit=400)[0]


def metal_factor(x, half_height):
    """Far shift for a metal of finite height, relative to a tall face."""
    c = 2 * half_height / np.pi
    v = brentq(lambda v: v*np.sqrt(1 + v*v) + np.arcsinh(v) - x / c,
               0, 2 + x / c)
    return x / (2 * c * v)


def gate_factor(x, depth):
    return 4 * depth**2 / (x * x + 4 * depth**2)


def carrier_factor(u):
    si, ci = sici(u)
    return 1 - u * (ci * np.sin(u) + (np.pi / 2 - si) * np.cos(u))


# ---------- independent solver: finite volumes in the cross-section ----------
def half_axis(step, flat_end, far):
    nodes = list(np.arange(int(round(flat_end / step)) + 1) * step)
    h = step
    while nodes[-1] < far:
        h *= 1.08
        nodes.append(nodes[-1] + h)
    return np.array(nodes)


def mirror(a):
    return np.concatenate([-a[:0:-1], a])


def solve_poisson(x, y, half_height=np.inf, eps=(1., 1., 1.), q_screen=0.):
    """Unit step on |y|<1 at x=0, other metal and outer boundary at zero.
    eps = (in-plane, out-of-plane, outside); the layer fills |y|<1, x>0."""
    nx, ny = len(x), len(y)
    dx, dy = np.diff(x), np.diff(y)
    xc, yc = x[:-1] + dx / 2, y[:-1] + dy / 2
    inside = (xc[:, None] > 0) & (np.abs(yc)[None, :] < 1)
    ex = np.where(inside, eps[0], eps[2])
    ey = np.where(inside, eps[1], eps[2])
    gx, gy = np.zeros((nx - 1, ny)), np.zeros((nx, ny - 1))
    gx[:, :-1] += ex * dy / 2
    gx[:, 1:] += ex * dy / 2
    gx /= dx[:, None]
    gy[:-1] += ey * dx[:, None] / 2
    gy[1:] += ey * dx[:, None] / 2
    gy /= dy
    idx = np.arange(nx * ny).reshape(nx, ny)
    i = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    j = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    n = nx * ny
    diagonal = np.bincount(i, g, n) + np.bincount(j, g, n)
    mid = int(np.argmin(np.abs(y)))
    cell = np.zeros(nx)
    cell[:-1] += dx / 2
    cell[1:] += dx / 2
    diagonal[idx[:, mid]] += 2 * q_screen * eps[2] * cell
    off = coo_matrix((-np.r_[g, g], (np.r_[i, j], np.r_[j, i])), shape=(n, n))
    matrix = (off.tocsr() + diags(diagonal)).tocsr()
    fixed = np.zeros((nx, ny), bool)
    fixed[[0, -1], :] = True
    fixed[:, [0, -1]] = True
    fixed |= (x[:, None] < 1e-9) & (np.abs(y)[None, :] < half_height + 1e-9)
    value = np.zeros((nx, ny))
    wall = int(np.argmin(np.abs(x)))
    value[wall, np.abs(y) < 1 - 1e-9] = 1.0
    value[wall, np.isclose(np.abs(y), 1)] = 0.5
    phi, free = value.ravel().copy(), ~fixed.ravel()
    rows = matrix[free]
    rhs = -(rows[:, ~free] @ phi[~free])
    phi[free] = spsolve(rows[:, free].tocsc(), rhs, permc_spec='MMD_AT_PLUS_A')
    return phi.reshape(nx, ny)[:, mid]


# ---------- tests: explicit sums of point dipoles ----------
for px, py, width in [(1.3, 0.7, np.inf), (5.0, -2.0, np.inf), (4.0, 1.0, 6.0)]:
    direct = 2 * quad(lambda z: px / (4*np.pi*(px*px + py*py + z*z)**1.5),
                      0, width / 2)[0]
    assert close(direct, line_dipole(px, py, width), 1e-6)
for px in (1.0, 50.0):
    side = [quad(lambda r: sx * r / (2 * (sx*sx + r*r)**1.5), 0, np.inf)[0]
            for sx in (px, -px)]
    assert close(side[0] - side[1], 1.0, 1e-6)

# ---------- tests: Poisson solutions, lengths in units of b ----------
xg = half_axis(1 / 12, 2, 2e4)
yg = mirror(xg)
plain = solve_poisson(xg, yg)
for target in (1, 5, 50):
    k = np.searchsorted(xg, target)
    free_strip = quad(lambda h: line_dipole(xg[k], h), -1, 1)[0]
    assert close(plain[k], 2 * free_strip, 0.02)       # metal face doubles it
    assert close(plain[k], 2 / np.pi * np.arctan(1 / xg[k]), 0.02)

test_eps = (6.0, 2.0, 1.5)
slab = solve_poisson(xg, yg, eps=test_eps)
for target in (1, 5, 30, 200):
    k = np.searchsorted(xg, target)
    assert close(slab[k], layer_shift(xg[k], 1.0, *test_eps), 0.02)
k = np.searchsorted(xg, 200)
assert close(slab[k], 2 * test_eps[0] / test_eps[2] / (np.pi * xg[k]), 0.02)

q_test = 0.02
screened = solve_poisson(xg, yg, q_screen=q_test)
for target in (50, 250):
    k = np.searchsorted(xg, target)
    assert abs(screened[k] / plain[k] - carrier_factor(q_test * xg[k])) < 0.02

depth_test = 20.0
y_gate = np.concatenate([[-depth_test], yg[yg > -depth_test + 0.2]])
gated = solve_poisson(xg, y_gate)
for target in (15, 40):
    k = np.searchsorted(xg, target)
    assert close(gated[k], 2 / (np.pi*xg[k]) * gate_factor(xg[k], depth_test), 0.03)

height_test = 4.0
xb = half_axis(1 / 8, 5, 1e4)
block = solve_poisson(mirror(xb), mirror(xb), half_height=height_test)[len(xb)-1:]
for target in (10, 40):
    k = np.searchsorted(xb, target)
    assert close(block[k], 2/(np.pi*xb[k]) * metal_factor(xb[k], height_test), 0.03)
k = np.searchsorted(xb, 200)                           # thin-metal limit
root_law = 1 / (np.pi * np.sqrt(2 * height_test / np.pi * xb[k]))
assert close(block[k], root_law, 0.05)                 # finite x/H and outer box

# ---------- worked example: rough MoS2-like layer in SiO2 ----------
t, eps_par, eps_perp, eps_out = 0.65, 15.0, 6.0, 3.9
delta, temp, mass, valleys = 0.5, 300.0, 0.5, 2
metal_height, metal_width, gate_depth, far_edge = 50.0, 1000.0, 300.0, 0.5
b = t / 2
layer = (b, eps_par, eps_perp, eps_out)
t_eff = t * eps_par / eps_out
kT = const.k * temp / const.e


def shift(x):
    return delta * layer_shift(x, *layer)


def far_law(x):
    return delta * t_eff / (np.pi * x)


assert close(shift(300.0), far_law(300.0), 1e-3)
exponent = np.log(shift(110.0) / shift(90.0)) / np.log(110 / 90)
assert abs(exponent + 1) < 0.01
x_half = brentq(lambda x: shift(x) - delta / 2, 0.05, 20)
field = delta * edge_field(*layer)                      # V/nm
assert close((delta - shift(0.01)) / 0.01, field, 0.01)

# Tunnelling through the spike: WKB, tested by a numerical scattering solution
nodes = np.geomspace(0.01, 160, 160)
profile = PchipInterpolator(np.r_[0, nodes], np.r_[delta, [shift(v) for v in nodes]])
h = 0.01
xs = np.arange(15001) * h
barrier = profile(xs)
kin = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18   # eV nm^2


def wkb(energy):
    return np.exp(-2*h*np.sum(np.sqrt(np.maximum(barrier[1:] - energy, 0)/kin))
                  - h*np.sqrt(max(barrier[0] - energy, 0)/kin))


def scattering(energy, well=1.0):
    k_right = np.sqrt((energy - barrier[-1]) / kin)
    k_left = np.sqrt((energy + well) / kin)
    psi_next, psi = np.exp(1j * k_right * h), 1.0 + 0j
    last = [psi_next, psi]
    for m in range(len(xs) - 1, 0, -1):
        psi_next, psi = psi, (2 + h*h*(barrier[m] - energy)/kin)*psi - psi_next
        last = [last[-2], last[-1], psi]
    slope = (-3 * last[2] + 4 * last[1] - last[0]) / (2 * h)
    incoming = (last[2] + slope / (1j * k_left)) / 2
    return k_right / (k_left * abs(incoming)**2)


e_test = 0.15
t_wkb, t_num = wkb(e_test), scattering(e_test)
assert abs(np.log(t_num / t_wkb)) < 1.2                 # WKB omits the prefactor
energies = np.linspace(0.005, delta, 250)
weight = np.array([wkb(e) for e in energies]) * np.exp(-energies / kT) / kT
de = energies[1] - energies[0]
total = de * (weight.sum() - (weight[0] + weight[-1]) / 2) + np.exp(-delta / kT)
effective = -kT * np.log(total)
assert 0 < effective < delta

# Sizes of other neglected effects
x_ref = 100.0
f_metal = metal_factor(x_ref, metal_height / 2)
f_gate = gate_factor(x_ref, gate_depth)
f_width = line_dipole(x_ref, 0, metal_width) / line_dipole(x_ref, 0)
image = const.e / (16 * np.pi * const.epsilon_0 * eps_out * 1e-9)
n_unit = 2 * eps_out * const.epsilon_0 * kT / (const.e * x_ref * 1e-9) * 1e-4
dos = valleys * mass * const.m_e / (np.pi * const.hbar**2) * const.e * 1e-4
n_far = dos * kT * np.log1p(np.exp(-far_edge / kT))

print("INPUTS (rough typical values)")
print(f"layer thickness t = {t:.2f} nm")
print(f"relative permittivity in-plane = {eps_par:.1f}")
print(f"relative permittivity out-of-plane = {eps_perp:.1f}")
print(f"relative permittivity of SiO2 around the layer = {eps_out:.1f}")
print(f"interface step Delta = {delta:.2f} eV")
print(f"temperature = {temp:.0f} K, kT = {1e3*kT:.2f} meV")
print(f"electron mass = {mass:.2f} m_e, valleys = {valleys}")
print(f"metal height = {metal_height:.0f} nm, width = {metal_width:.0f} nm")
print(f"back-gate depth = {gate_depth:.0f} nm")
print(f"distant band edge above Fermi level = {far_edge:.2f} eV")
print("BAND SHIFT, tall metal face, depleted layer")
print(f"effective height t_eff = {t_eff:.2f} nm")
print(f"coefficient Delta*t_eff/pi = {1e3*delta*t_eff/np.pi:.1f} meV nm")
for xv in (1, 3, 10, 30, 100, 300):
    print(f"x = {xv} nm: monolayer {1e3*shift(xv):.2f} meV, "
          f"1/x law {1e3*far_law(xv):.2f} meV, bulk sheet {1e3*delta:.0f} meV")
print(f"distance where shift is Delta/2 = {x_half:.2f} nm")
print(f"local exponent near 100 nm = {exponent:.4f}")
print(f"without layer polarizability, shift at 100 nm = "
      f"{1e3*delta*2/np.pi*np.arctan(b/x_ref):.2f} meV")
print("NEGLECTED EFFECTS")
print(f"factor at 100 nm from finite metal height = {f_metal:.3f}")
print(f"factor at 100 nm from back gate, tall metal face = {f_gate:.3f}")
print(f"factor at 100 nm from finite width, bare line dipole = {f_width:.3f}")
print(f"shift at 100 nm times these three factors (estimate, somewhat high) = "
      f"{1e3*shift(x_ref)*f_metal*f_gate*f_width:.2f} meV")
print(f"carrier density giving u = 1 at 100 nm = {n_unit:.2e} cm^-2")
for density in (1e10, 1e11):
    print(f"carrier factor at 100 nm for uniform density {density:.0e} cm^-2 = "
          f"{carrier_factor(density / n_unit):.4f}")
print(f"thermal carrier density far from edge = {n_far:.2e} cm^-2")
print(f"edge field on midplane = {10*field:.2f} MV/cm")
print(f"image-force energy at 1 nm, SiO2 value = {1e3*image:.0f} meV")
print(f"transmission at {e_test:.2f} eV: WKB = {t_wkb:.2e}, numerical = {t_num:.2e}")
print(f"effective height of edge spike with tunnelling, without image force = {effective:.3f} eV")
print("no test failed")
```

Printed output:

```
INPUTS (rough typical values)
layer thickness t = 0.65 nm
relative permittivity in-plane = 15.0
relative permittivity out-of-plane = 6.0
relative permittivity of SiO2 around the layer = 3.9
interface step Delta = 0.50 eV
temperature = 300 K, kT = 25.85 meV
electron mass = 0.50 m_e, valleys = 2
metal height = 50 nm, width = 1000 nm
back-gate depth = 300 nm
distant band edge above Fermi level = 0.50 eV
BAND SHIFT, tall metal face, depleted layer
effective height t_eff = 2.50 nm
coefficient Delta*t_eff/pi = 397.9 meV nm
x = 1 nm: monolayer 234.68 meV, 1/x law 397.89 meV, bulk sheet 500 meV
x = 3 nm: monolayer 113.02 meV, 1/x law 132.63 meV, bulk sheet 500 meV
x = 10 nm: monolayer 38.85 meV, 1/x law 39.79 meV, bulk sheet 500 meV
x = 30 nm: monolayer 13.22 meV, 1/x law 13.26 meV, bulk sheet 500 meV
x = 100 nm: monolayer 3.98 meV, 1/x law 3.98 meV, bulk sheet 500 meV
x = 300 nm: monolayer 1.33 meV, 1/x law 1.33 meV, bulk sheet 500 meV
distance where shift is Delta/2 = 0.89 nm
local exponent near 100 nm = -0.9995
without layer polarizability, shift at 100 nm = 1.03 meV
NEGLECTED EFFECTS
factor at 100 nm from finite metal height = 1.510
factor at 100 nm from back gate, tall metal face = 0.973
factor at 100 nm from finite width, bare line dipole = 0.981
shift at 100 nm times these three factors (estimate, somewhat high) = 5.73 meV
carrier density giving u = 1 at 100 nm = 1.11e+10 cm^-2
carrier factor at 100 nm for uniform density 1e+10 cm^-2 = 0.4088
carrier factor at 100 nm for uniform density 1e+11 cm^-2 = 0.0220
thermal carrier density far from edge = 4.30e+04 cm^-2
edge field on midplane = 4.29 MV/cm
image-force energy at 1 nm, SiO2 value = 92 meV
transmission at 0.15 eV: WKB = 1.19e-02, numerical = 1.80e-02
effective height of edge spike with tunnelling, without image force = 0.224 eV
no test failed
```
